# Why a Single Trap Level Limits the Grain-Boundary Barrier

A grain boundary in an n-type semiconductor captures electrons, becomes negatively charged and repels the remaining electrons with a potential barrier. If every trap held its electron, a barrier well above $kT$ would grow roughly as the square of the trap density. For the gallium nitride film considered below, $10^{12}$ traps per cm² would give a reasonable 0.26 eV, but $10^{13}$ would give 24 eV, several times the band gap. A fit based on that rule would also mistake a barrier that has levelled off for a trap density that has stopped rising.

The rule fails because it fixes the occupation of the traps. The barrier they create lifts their own level, and once that level reaches the Fermi level, further traps stay mostly empty. The barrier then rises only slowly, near a value set by the trap depth minus the bulk Fermi depth.

## The model

Plane boundaries a distance $L$ apart divide a film with uniform donor density $N_D$. All donors are ionized. Each boundary carries $N_t$ acceptor traps per unit area, with their charge smeared evenly over the plane. The film is in equilibrium, so one Fermi level $E_F$ runs through it. Electrons obey Boltzmann statistics and holes are neglected.

Two depths matter, both measured downwards from the conduction-band edge. The trap level lies $\Delta$ below the edge at the boundary. The Fermi level lies $\zeta$ below the edge in the neutral interior of a grain. There the electron density equals $N_D$, so with $N_c$ the effective density of states

$$N_c e^{-\zeta/kT}=N_D,\qquad \zeta=kT\ln\frac{N_c}{N_D}.$$

Let $\varphi(x)\ge 0$ be the rise of the band edge above its neutral interior value, and let $E_b$ be its value at the boundary of a large grain. The trap level is tied to the local edge and rises with it:

$$E_t-E_F=(\zeta+E_b)-\Delta=E_b-P,\qquad P=\Delta-\zeta.$$

With flat bands the trap lies $P$ below the Fermi level. I take $P\gg kT$, so that the first traps fill. Raising the barrier to $P$ brings the level up to $E_F$.

## How full the traps are

An acceptor trap is neutral when empty and negative when filled. Here "empty" means that it holds one unpaired electron, with two spin states of energy $E_1$, and "filled" means that it holds a spin pair, one state of energy $E_2$. The trap level is the cost of the extra electron, $E_t=E_2-E_1$. The state with no electron at all is taken to be too high in energy to matter. The statistical weights are

$$w_{\rm empty}=2e^{-(E_1-E_F)/kT},\qquad w_{\rm filled}=e^{-(E_2-2E_F)/kT}.$$

Dividing $w_{\rm filled}$ by the sum gives the filled fraction

$$f=\frac{1}{1+g\,e^{(E_b-P)/kT}},\qquad g=2.$$

When the level coincides with $E_F$, one third of the traps are filled. The fraction is close to one a few $kT$ below that point and falls exponentially above it.

## How much charge a barrier needs

The electrostatic potential is $\psi=-\varphi/q$, with $q>0$ the elementary charge. Where the edge is raised by $\varphi$, the electron density is $N_De^{-\varphi/kT}$, so the charge density is $\rho=qN_D(1-e^{-\varphi/kT})$. Poisson's equation $\psi''=-\rho/\varepsilon$, with $\varepsilon$ the permittivity, becomes

$$\varphi''=\frac{q^2N_D}{\varepsilon}\left(1-e^{-\varphi/kT}\right).$$

Multiply by $\varphi'$. The left side is then the derivative of $\varphi'^2/2$, and the right side can be integrated over $\varphi$. In a large grain the integration starts in the neutral interior, where $\varphi=\varphi'=0$:

$$\frac{\varphi'^2}{2}=\frac{q^2N_D}{\varepsilon}\left[\varphi-kT\left(1-e^{-\varphi/kT}\right)\right].$$

Put the boundary at $x=0$, with $n$ filled traps per unit area. The electric field is $-\psi'=\varphi'/q$. It has equal size and opposite sign on the two sides, so Gauss's law reads

$$\frac{2\varphi'(0^+)}{q}=-\frac{qn}{\varepsilon},\qquad \varphi'(0^+)=-\frac{q^2n}{2\varepsilon}.$$

The minus sign says that the band edge falls away from the boundary. Inserting this slope at $\varphi=E_b$ gives

$$\frac{q^4n^2}{8\varepsilon^2}=\frac{q^2N_D}{\varepsilon}\left[E_b-kT\left(1-e^{-E_b/kT}\right)\right].$$

Solving for $n$ gives the filled density needed to hold up a barrier $E_b$, which I call $Q$:

$$Q(E_b)=\frac1q\sqrt{8\varepsilon N_D\left[E_b-kT\left(1-e^{-E_b/kT}\right)\right]}.$$

For $E_b\gg kT$ the bracket is $E_b-kT$. The subtraction of $kT$ accounts for electrons that spill into the edge of the depletion zone. Neutrality also gives the equivalent depletion width, counting both sides of the boundary, as $Q/N_D$.

## The two conditions together

The filled density is $N_tf$, and it must equal $Q(E_b)$. Dividing by $f$ gives

$$N_t=Q(E_b)\left[1+g\,e^{(E_b-P)/kT}\right].$$

Both factors increase with $E_b$, and the right side runs from zero to infinity. Each trap density therefore has one barrier.

**Few traps.** Well below $P$ the exponential is negligible and $N_t=Q(E_b)$. For $E_b\gg kT$, squaring gives

$$E_b\simeq kT+\frac{q^2N_t^2}{8\varepsilon N_D}.$$

This is the quadratic rule, and the trap depth does not appear in it.

**The crossing.** Setting $E_b=P$ gives $N_t=(1+g)Q(P)$. At this density the level stands at the Fermi level.

**Many traps.** Beyond the crossing $E_b>P$, hence $Q(E_b)>Q(P)$. Dropping the 1 in the bracket as well leaves an inequality,

$$N_t>gQ(P)\,e^{(E_b-P)/kT},$$

and taking the logarithm gives

$$E_b<P+kT\ln\frac{N_t}{gQ(P)}.$$

So $P$ is a soft ceiling. The barrier passes it and continues to rise, but logarithmically.

To see what takes over at the ceiling, take the logarithm of the combined condition and differentiate with respect to $E_b$. The derivative of $\ln[1+g\,e^{(E_b-P)/kT}]$ is $1/kT$ times the empty fraction $1-f$, so

$$\frac{dE_b}{d\ln N_t}=\left[\frac{Q'}{Q}+\frac{1-f}{kT}\right]^{-1},\qquad \frac{Q'}{Q}\simeq\frac{1}{2(E_b-kT)}\quad(E_b\gg kT).$$

The first term is electrostatic: a higher barrier needs more charge. The second is the emptying of traps as they are lifted. With full traps only the first term acts. For $E_b\gg kT$ the response is then about $2(E_b-kT)$, hundreds of meV for the barriers of interest below. For barriers under $kT$ the growth is nearly linear in $N_t$ and the response is about $E_b$ itself. With nearly empty traps the second term dominates, and the response drops to about $kT$.

The physical reason is that $Q$ changes little once $E_b$ is near $P$. The boundary needs an almost fixed number of electrons, whatever the number of traps. Ten times as many traps must each be about ten times less full, and since $f$ falls exponentially, a lift of about $kT\ln10$ is enough.

## A gallium nitride film

Take a polycrystalline n-type GaN film at 300 K, where $kT=25.85$ meV, with relative permittivity 9.5, electron mass 0.2 $m_e$, $N_D=10^{17}$ cm⁻³ and $L=500$ nm. The trap depth $\Delta=0.600$ eV is a model choice. The mass gives $N_c=2.244\times10^{18}$ cm⁻³, so

$$\zeta=0.02585\ln(22.44)=0.0804\ \text{eV},\qquad P=0.600-0.0804=0.5196\ \text{eV}.$$

The charge needed at $E_b=P$ follows with $P-kT=0.4937$ eV. In SI units

$$Q(P)=\sqrt{\frac{8(9.5)(8.854\times10^{-12})(10^{23})(0.4937)}{1.602\times10^{-19}}}=1.440\times10^{16}\ \text{m}^{-2},$$

or $1.440\times10^{12}$ cm⁻². Dividing by $N_D$ gives a depletion width of 144 nm, well inside the 500 nm grain. The level meets the Fermi level at $3Q(P)=4.32\times10^{12}$ cm⁻².

| $N_t$ (cm⁻²) | $E_b$ (eV) | $E_b$ if all filled (eV) | $f$ |
|---|---|---|---|
| $5\times10^{11}$ | 0.084 | 0.084 | 1.00 |
| $10^{12}$ | 0.264 | 0.264 | 1.00 |
| $2\times10^{12}$ | 0.481 | 0.978 | 0.69 |
| $10^{13}$ | 0.547 | 23.8 | 0.15 |
| $10^{14}$ | 0.609 | 2381 | 0.016 |

Doubling the traps from $5\times10^{11}$ to $10^{12}$ cm⁻² triples the barrier. A hundredfold increase from $10^{12}$ to $10^{14}$ cm⁻² only slightly more than doubles it, and most of that gain comes before the crossing. The last entries in the third column are not physical barriers; they show how far the filled-trap assumption has failed.

At $10^{13}$ cm⁻² the logarithmic bound is

$$0.5196+0.02585\ln\frac{10^{13}}{2\times1.440\times10^{12}}=0.552\ \text{eV},$$

5 meV above the solution. From there to $10^{14}$ cm⁻² the barrier rises by 61.8 meV, slightly more than $kT\ln10=59.5$ meV. The excess arises because 15% of the traps are still filled at the start, which makes the emptying term smaller than $1/kT$. The local response is 29.5 meV per unit of $\ln N_t$ at $10^{13}$ cm⁻² and 25.7 meV at $10^{14}$ cm⁻².

The barriers were also found by solving the nonlinear Poisson equation numerically across the finite grain, coupled to the same trap occupation. For all seven trap densities in the numerical output, the two results agree to the printed 0.1 meV.

The cause can be tested by making the trap 100 meV deeper with everything else held fixed. At $5\times10^{11}$ cm⁻² the barrier does not change at the printed precision of 0.01 meV, because the traps were already full. At $10^{13}$ cm⁻² it rises by 97 meV. Trap depth controls the barrier when the level is pinned, and trap number controls it when the traps are full.

## Why the grains must be large

The derivation needed a neutral interior. This requires $L$ to exceed $Q(E_b)/N_D$ by several screening lengths $\sqrt{\varepsilon kT/(q^2N_D)}$, here 11.65 nm each.

In a much smaller grain, provided $N_t$ exceeds $N_DL$, the traps remove nearly all the electrons. The charge density is then $qN_D$ throughout, and $\varphi''=q^2N_D/\varepsilon$. By symmetry the slope vanishes at the centre, $x=L/2$. Integrating twice from there gives

$$\varphi(x)=\varphi_c+\frac{q^2N_D}{2\varepsilon}\left(\frac L2-x\right)^2,\qquad \varphi(0)-\varphi_c=\frac{q^2N_DL^2}{8\varepsilon}.$$

The barrier between boundary and centre is now limited by the donors in the grain. For $L=40$ nm it is 38.1 meV at both $10^{13}$ and $10^{14}$ traps per cm². This value is for layered grains, with boundaries in one direction only. In square columns of the same width each boundary takes half as many electrons, and the barrier from the centre to the middle of a face is about 20 meV. A cube of this size holds only about six donors, so the uniform donor density is a rough average here.

The level is pinned here too. In the layered geometry there is one boundary per grain, so neutrality fixes the filled density at $N_DL$. Replacing $Q$ by $N_DL$ and $E_b$ by $\varphi(0)$ in the combined condition gives

$$\varphi(0)=P+kT\ln\left[\frac1g\left(\frac{N_t}{N_DL}-1\right)\right].$$

For $N_t=10^{13}$ cm⁻² and $N_DL=4\times10^{11}$ cm⁻² this is $0.5196+0.02585\ln12=0.584$ eV. The numerical solution gives the same sum, 0.546 eV of rise at the centre plus 0.038 eV of barrier. In a small grain the whole band moves up, whereas in a large one only the boundary region does. A small barrier therefore does not by itself show that there are few traps.

## What a real film changes

The material parameters are rough typical values for GaN, and the doping and grain size are plausible for a polycrystalline film. A trap density of $10^{14}$ cm⁻² is extreme: it is roughly a tenth of the number of sites in an atomic plane, where isolated traps with one sharp level are doubtful. Real boundaries are likely to depart from the model most in having several levels or a band of them. The condition then becomes $\sum_iN_if_i=Q(E_b)$, with a separate $P_i$ for each level. Adding enough deeper traps lifts the barrier towards their larger $P_i$, so the ceiling belongs to a given level. Near $10^{13}$ cm⁻², an error of 100 meV in the depth of a single level moves the barrier by about the same amount.

Other neglected effects can be sized at $N_t=10^{13}$ cm⁻², changing one at a time:

- Fermi–Dirac statistics in the interior shift the barrier by +0.4 meV. Donors 20 meV deep, a rough value, are 86% ionized there; this increases $\zeta$ and lowers the barrier by about 3.8 meV. At the hydrogenic depth of 30 meV for this mass and permittivity the figures are 81% and 5.2 meV.
- Raising the permittivity normal to the boundary by 10% lowers it by 1.4 meV. Raising the density-of-states mass by 10% lowers it by 3.6 meV; a 10% larger mass along one axis alone gives a third of that, 1.2 meV.
- Filled traps are discrete charges that repel and avoid one another. Their Coulomb energy at the distance $(\pi n)^{-1/2}=4.6$ nm is 33 meV, about $1.3\,kT$, so an added electron finds sites where the potential is lower than the smeared value. For randomly placed traps this acts like a level about 35 meV deeper and raises the mean barrier by nearly the same amount, the largest of these corrections at 300 K.
- Operation at 400 K, with $\Delta$ and $N_D$ held fixed, lowers it by 31 meV. The Fermi depth $\zeta$ grows with temperature, and the larger $kT$ in the logarithmic term offsets only part of this.

GaN is also polar. If the grains are columns with the polar axis parallel to the boundary, polarization puts no charge there, but tilted grains can carry some. A fixed positive charge of $3\times10^{11}$ elementary charges per cm² lowers the pinned barrier by 5.6 meV, since initially empty traps fill to compensate for it. At $N_t=10^{12}$ cm⁻², where almost no empty traps remain, the same charge lowers the barrier by about 120 meV. Pinning thus makes the barrier insensitive to fixed charge of either sign that is small compared with $Q(P)$. Beyond that the two signs differ: at $N_t=10^{13}$ cm⁻² a charge equal to $Q(P)$ lowers the barrier by 22 meV if positive and raises it by 67 meV if negative. For negative charge the range is narrow in GaN: its spontaneous polarization, roughly $2\times10^{13}$ elementary charges per cm², gives $3\times10^{11}$ cm⁻² at a tilt of under 1°. Negative fixed charge larger than $Q(P)$ holds up a barrier by itself and removes the ceiling. At $N_t=10^{13}$ cm⁻², a negative charge of $1.8\times10^{12}$ cm⁻², about 5° of tilt, raises the barrier to 0.80 eV. Positive charge is absorbed by the empty traps until it comes within about $Q(P)$ of $N_t$: the barrier is still 0.49 eV at $5\times10^{12}$ cm⁻², but falls to 0.26 eV at $9\times10^{12}$ cm⁻².

The peak field is 0.14 MV/cm, far below a rough breakdown field of 3 MV/cm. At the boundary the Fermi level is still 2.8 eV above the valence edge, more than $100\,kT$, so neglecting holes is safe.

Tunnelling leaves the equilibrium barrier as it is but changes what a current measurement would infer from it. A semiclassical estimate, with full transmission above the top, gives about twice the current of purely thermal crossing. Read as thermal emission, that current would suggest a barrier about 19 meV too low. The estimate is somewhat high, because the sharp top transmits only about three quarters of the electrons at its own energy; solving the Schrödinger equation for this barrier gives a factor of about 1.8 and 16 meV. An applied voltage also disturbs the single Fermi level assumed here, so the result describes the barrier at small bias.

For raising or lowering a barrier, the regime decides what is worth changing. Well below the crossing density, where the traps are nearly full, removing them is effective. Well above it, in large grains with one dominant level, removing half of them lowers the barrier by little more than $kT\ln2=18$ meV: by 20 meV from $2\times10^{13}$ cm⁻² and by 22 meV from $10^{13}$ cm⁻². With temperature, doping, grain size and fixed charge unchanged, a substantial reduction then requires bringing the trap density well below $(1+g)Q(P)$, to about $Q(P)$ or less, or making the level shallower. Grains smaller than $Q/N_D$ also lower the barrier between boundary and centre, to 0.24 eV for layered grains of 100 nm at $N_t=10^{13}$ cm⁻², but only by depleting the interior, whose band edge rises by 0.32 eV.

## Values computed for the example and the checks

```
Polycrystalline n-GaN, rough typical parameters
temperature 300 K, kT = 25.85 meV
relative permittivity 9.5, electron mass 0.2 m_e
donor density 1.0e+17 cm^-3, grain size 500 nm
trap depth 0.600 eV, degeneracy ratio g = 2
band density of states Nc = 2.244e+18 cm^-3
bulk Fermi depth = 0.0804 eV
P = trap depth - Fermi depth = 0.5196 eV
screening length = 11.65 nm
Q(P) = 1.440e+12 cm^-2
depletion width, both sides, at P = 144.0 nm
level meets Fermi level at N_t = 4.320e+12 cm^-2
N_t(cm^-2) Eb_Poisson Eb_law Eb_all_filled(eV) f dEb/dlnN_t(meV)
5e+11 0.0844 0.0844 0.084 1.0000 123.8
1e+12 0.2639 0.2639 0.264 0.9999 475.2
2e+12 0.4808 0.4808 0.978 0.6912 76.7
5e+12 0.5249 0.5249 5.978 0.2895 35.1
1e+13 0.5469 0.5469 23.835 0.1479 29.5
3e+13 0.5774 0.5774 214.310 0.0507 26.6
1e+14 0.6087 0.6087 2380.964 0.0156 25.7
kT ln10 = 59.5 meV
rise of Eb from 1e13 to 1e14 cm^-2 = 61.8 meV
logarithmic bound at 1e+13 cm^-2 = 0.5518 eV
logarithmic bound at 1e+14 cm^-2 = 0.6113 eV
trap deeper by 100 meV: Eb change
  at 5e11 cm^-2 0.00 meV, at 1e13 97.4 meV
small grain 40 nm: donor-charge cap = 38.10 meV
  N_t 1e+13: Eb 38.10 meV, centre rise 0.5457 eV
  N_t 1e+14: Eb 38.10 meV, centre rise 0.6062 eV
Neglected effects at N_t = 1e+13 cm^-2, Eb = 0.5469 eV
  filled traps = 1.479e+12 cm^-2
  bulk electrons/donors, donor depth 20 meV = 0.858
  level spread from random charge = 18.4 meV
  Eb shift, Fermi-Dirac bulk: +0.40 meV
  Eb shift, incomplete ionization: -3.85 meV
  Eb shift, random trap charge: +4.23 meV
  Eb shift, fixed charge +3e11 cm^-2: -5.56 meV
  Eb shift, permittivity +10%: -1.41 meV
  Eb shift, mass +10%: -3.59 meV
  Eb shift, temperature 400 K: -30.98 meV
  same fixed charge at N_t = 1e12 cm^-2: -121.5 meV
  tunnelling: current factor 2.076,
    effective lowering 18.88 meV
  peak field 0.141 MV/cm, rough breakdown 3.0 MV/cm
  rough gap 3.4 eV; Fermi level above valence edge
    at the boundary = 2.77 eV
```
